\section*{Accumulative switching and half-select disturb in a FeFET array}

A ferroelectric field-effect transistor (FeFET) stores a bit in the polarization of its gate stack. The model cell treated here has two polarization states and passes from one to the other in a single event. A pulse is called subcoercive if its width $t_p$ is shorter than the switching time $\tau(E)$ at its field $E$. The problems below find how many such pulses a cell survives, first with perfect memory of earlier pulses, then with memory that fades during the rests. The last three problems apply the result to the $V/2$ and $V/3$ write schemes.

Three conventions hold throughout.
\begin{itemize}
\item The history variable $h$ is dimensionless, starts at zero, and grows during a pulse as $dh/dt=1/\tau(E)$.
\item The survival $S$ is the probability that the cell has not yet switched. The hazard rate is $-d(\ln S)/dt$, and its time integral is the cumulative hazard $H=-\ln S$.
\item During a pulse the hazard rate is $n h^{n-1}/\tau(E)$ with a constant shape $n\ge 1$. During a rest it is zero.
\end{itemize}

\subsection*{Problem 1. A pulse train with perfect memory}

Identical rectangular pulses of width $t_p$ and field $E$ act on a fresh cell, and $h$ keeps its value during the rests. Find the survival after $N$ pulses and the median pulse count.

\textbf{Solution.} While a pulse is on, $dt/\tau=dh$. The hazard rate can therefore be integrated over $h$ instead of time:
\begin{equation}
H=\int_0^{h} n\,u^{n-1}\,du=h^n ,\qquad S=e^{-h^n}.
\end{equation}
This step uses the premise that $h$ never falls, so that each value of $h$ is passed once.

Each pulse adds the same amount, the pulse strength
\begin{equation}
a=\frac{t_p}{\tau(E)} .
\end{equation}
After $N$ pulses $h=Na$, and
\begin{equation}
S_N=\exp\left[-(Na)^n\right].
\end{equation}
If the time under bias is measured in pulse widths and treated as continuous, the switching time follows a Weibull distribution with shape $n$ and scale $1/a=\tau/t_p$. Setting $S=1/2$ gives its median,
\begin{equation}
N_{50}=\frac{\tau}{t_p}\,(\ln 2)^{1/n}.
\end{equation}
The pulse count is a whole number. Its median is the smallest integer that is not below $N_{50}$.

As an example, take an assumed ratio $\tau/t_p$ of 100 and an assumed shape $n=$ 2. Then $N_{50}$ is 83.3, and the median cell switches during pulse number 84.

\subsection*{Problem 2. What the next pulse does}

A cell has survived $N-1$ pulses of the train in Problem 1. Find the probability that pulse $N$ switches it, and compare the cumulative hazard with that of pulses that have no common history.

\textbf{Solution.} The conditional survival through pulse $N$ is $S_N/S_{N-1}$. The hazard spent in that pulse is
\begin{equation}
\Delta H_N=H_N-H_{N-1}=a^n\left[N^n-(N-1)^n\right],
\end{equation}
and the switching probability is
\begin{equation}
q_N=1-e^{-\Delta H_N}.
\end{equation}

For $n=1$ the bracket equals 1. Every pulse then has the same chance, and the earlier pulses do not matter. For $n>1$ the function $N^n$ is convex, so the bracket grows with $N$ and each surviving cell becomes easier to switch. With $n=2$, for instance,
\begin{equation}
\Delta H_N=a^2\left[N+(N-1)\right].
\end{equation}

If the history were erased before every pulse, each pulse would spend the hazard $a^n$ of a first pulse, and $N$ pulses would spend $Na^n$. Perfect memory gives $N^n a^n$ instead. Accumulation thus multiplies the cumulative hazard by
\begin{equation}
\frac{N^n a^n}{N a^n}=N^{\,n-1}.
\end{equation}
A disturb test with a single pulse measures $a^n$. For $n>1$, to predict the effect of a train from it, one must also know how much history survives each rest.

\subsection*{Problem 3. Memory that fades during the rests}

Now let each rest multiply $h$ by a constant $\gamma$ with $0<\gamma<1$. No decay takes place during a pulse, and a cell that has switched stays switched. Find $h$ at the end of pulse $N$ and the survival.

\textbf{Solution.} Let $h_N$ be the value at the end of pulse $N$, with $h_0=0$. The rest before the pulse leaves $\gamma h_{N-1}$, and the pulse adds $a$:
\begin{equation}
h_N=\gamma h_{N-1}+a .
\end{equation}
Repeated substitution gives a geometric sum,
\begin{equation}
h_N=a\left(1+\gamma+\dots+\gamma^{N-1}\right)=a\,\frac{1-\gamma^N}{1-\gamma}.
\end{equation}

The survival needs more care, because $h$ now falls between pulses while the hazard already spent cannot be recovered. Within pulse $k$ the history variable climbs from $\gamma h_{k-1}$ to $h_k$. The hazard spent there is
\begin{equation}
\Delta H_k=\int_{\gamma h_{k-1}}^{h_k} n\,u^{n-1}\,du=h_k^n-(\gamma h_{k-1})^n .
\end{equation}
Summing over the pulses and collecting equal powers gives
\begin{equation}
H_N=\sum_{k=1}^{N}\Delta H_k=h_N^n+(1-\gamma^n)\sum_{k=1}^{N-1}h_k^n ,\qquad S_N=e^{-H_N}.
\end{equation}

The first term, $h_N^n$, is what the present value of $h$ would suggest. The second is the hazard whose trace in $h$ has faded. Without it the survival would level off at a positive value, since $h_N$ stays below $a/(1-\gamma)$. With it, the survival tends to zero, since each $h_k$ is at least $a$ and the sum grows without bound. For $\gamma\to1$ the second term vanishes at fixed $N$, and Problem 1 returns.

\subsection*{Problem 4. Saturation and loss of memory}

Find the hazard per pulse late in the train, and show that the statistics become memoryless. For $n=2$ find the cumulative hazard in closed form and the median count.

\textbf{Solution.} As $N$ grows, $\gamma^N\to0$ and the history variable approaches
\begin{equation}
h_\infty=\frac{a}{1-\gamma}.
\end{equation}
Both $h_N$ and $h_{N-1}$ tend to this value, so the hazard per pulse tends to
\begin{equation}
\lambda=h_\infty^n-(\gamma h_\infty)^n=a^n\,\frac{1-\gamma^n}{(1-\gamma)^n}.
\end{equation}
Consider a cell that has survived $N$ pulses. Its chance of surviving $m$ more is
\begin{equation}
\frac{S_{N+m}}{S_N}=\exp\left(-\sum_{k=N+1}^{N+m}\Delta H_k\right)\;\longrightarrow\; e^{-m\lambda}\qquad (N\to\infty).
\end{equation}
The limit does not contain $N$. A cell late in the train carries no sign of its age, and its remaining pulse count is geometrically distributed with switching probability $1-e^{-\lambda}$ per pulse. The history has not disappeared, however. It has settled at a constant level, and for $n>1$ this level keeps $\lambda$ above the first-pulse hazard $a^n$.

For $n=2$ the difference of squares simplifies the sum. Because $h_k-\gamma h_{k-1}=a$ and $\gamma h_{k-1}=h_k-a$,
\begin{equation}
\Delta H_k=a\,(h_k+\gamma h_{k-1})=a\,(2h_k-a).
\end{equation}
Inserting $h_k$ and summing the powers of $\gamma$ yields
\begin{equation}
H_N=a^2\left[\frac{1+\gamma}{1-\gamma}\,N-\frac{2\gamma\,(1-\gamma^N)}{(1-\gamma)^2}\right].
\end{equation}
Two checks are quick. For $N=1$ the bracket equals 1, as it must for a first pulse. For $\gamma\to1$ it tends to $N^2$, the result with perfect memory.

The same formula can be written with the late hazard $\lambda$ and a lag $N_0$:
\begin{equation}
H_N=\lambda\left(N-N_0+N_0\gamma^N\right),\qquad
\lambda=a^2\,\frac{1+\gamma}{1-\gamma},\qquad
N_0=\frac{2\gamma}{1-\gamma^2}.
\end{equation}
The cumulative hazard starts out curved and turns into a straight line that is displaced by $N_0$ pulses. If the median lies so late that $\gamma^N$ can be dropped, setting $H_N=\ln2$ gives
\begin{equation}
N_{50}=\frac{\ln 2}{\lambda}+N_0 .
\end{equation}
With perfect memory the median scales as $1/a$. Here its leading term scales as $1/a^2$. A weaker pulse therefore gains more from the rests than a stronger one.

\subsection*{Problem 5. Half-select voltages and pulse strengths}

In the array considered here, the gates of a row share a word line. During the writes and the rests between them, the source, drain and body of all cells in a column are held at the potential of their bit line. The voltage on a cell is $v=V_{\mathrm{WL}}-V_{\mathrm{BL}}$. To program one cell, its word line is set to $V$ and its bit line to 0. Find the voltages on the other cells in both schemes, and the pulse strengths for a model cell.

\textbf{Solution.} The $V/2$ scheme puts all unselected lines at $V/2$. The $V/3$ scheme puts unselected word lines at $V/3$ and unselected bit lines at $V-V/3$. Subtraction gives

\begin{center}
\begin{tabular}{lcc}
Cell & $V/2$ scheme & $V/3$ scheme\\ \hline
selected & $V$ & $V$\\
same word line & $V/2$ & $V/3$\\
same bit line & $V/2$ & $V/3$\\
neither line shared & $0$ & $-V/3$
\end{tabular}
\end{center}

The $V/2$ scheme spares the cells that share no line with the selected one. The $V/3$ scheme lowers the largest disturb voltage but applies $V/3$ in magnitude to every unselected cell.

For the model cell let the ferroelectric field be proportional to $v$, and let the switching time depend on the magnitude of $v$ as
\begin{equation}
\tau(v)=\tau_0\exp\left[\left(\frac{V_a}{v}\right)^2\right].
\end{equation}
This law is an assumption of the model, with an assumed prefactor $\tau_0$ of 0.2 ns and an assumed activation voltage $V_a$ of 7 V. A pulse at the voltage $V/s$ then has the strength
\begin{equation}
a_s=\frac{t_p}{\tau_0}\exp\left[-s^2\left(\frac{V_a}{V}\right)^2\right].
\end{equation}

The write voltage is $V=$ 4 V and the pulse width is 200 ns. The selected cell receives $a_1=$ 46.8. With the assumed shape $n=$ 2 its cumulative hazard in one pulse is $a_1^n=$ 2190, so it is programmed with a probability very close to 1. The disturb pulses have $a_2=$ 0.00479 and $a_3=$ 1.07 × 10⁻⁹. Both are below 1, so both pulses are subcoercive in the sense defined at the start. Their ratio is
\begin{equation}
\frac{a_2}{a_3}=\exp\left[5\left(\frac{V_a}{V}\right)^2\right],
\end{equation}
which amounts to 4.47 × 10⁶ here.

\subsection*{Problem 6. Repeated writes on one word line}

An erased cell is to stay erased while program pulses go to other cells on its word line, one after another, with a rest $t_g$ of 1000 ns between them. All lines are at 0 during a rest. The history variable decays at zero voltage with an assumed time constant $\tau_r$ of 2000 ns. Find the median number of writes that switches the cell in each scheme.

\textbf{Solution.} Exponential decay over one rest gives
\begin{equation}
\gamma=e^{-t_g/\tau_r},
\end{equation}
which is 0.607 here. The lag $N_0$ is 1.92 pulses. Every write puts a pulse of strength $a_2$ or $a_3$ on the victim, always with the programming polarity. The median with perfect memory follows from Problem 1, and the median with fading memory from Problem 4:

\begin{center}
\begin{tabular}{lcc}
Median number of writes & $V/2$ scheme & $V/3$ scheme\\ \hline
perfect memory & 174 & 7.77 × 10⁸\\
fading memory & 7420 & 1.48 × 10¹⁷
\end{tabular}
\end{center}

In the $V/2$ scheme the rests raise the median by a factor of 42.6. In the $V/3$ scheme the factor is 1.90 × 10⁸. The difference follows from the two scaling laws. Going from $V/2$ to $V/3$ multiplies the median by $a_2/a_3$ if memory is perfect. If memory fades, it multiplies the term $\ln2/\lambda$ by $(a_2/a_3)^2$.

This has a consequence for disturb tests. Suppose the rests of a test add up to much less than $\tau_r$, so that $\gamma^N$ stays close to 1 throughout, and the array later runs with rests comparable to $\tau_r$. The test then probes the Weibull regime, while the array works in the memoryless one. Its median cannot be carried over without $\gamma$.

\subsection*{Problem 7. One programming pass over the array}

An array has $M=$ 64 rows and as many columns. After a block erase, the cells are programmed row by row, from the first column to the last, with the pulses and rests of Problem 6. The corner cell in row 1 and column 1 is skipped and should stay erased. All others are programmed. Find the probability that the corner cell is disturbed in the $V/2$ scheme, and bound the disturb in the $V/3$ scheme.

\textbf{Solution for $V/2$.} The corner cell receives $M-1$ pulses while row 1 is written. The next write goes to row 2, column 1, and disturbs it once more after an ordinary rest. These $M$ pulses form a burst with the cumulative hazard $H_M$ of Problem 4.

The other $M-2$ pulses come when column 1 is written in rows 3 to $M$. Before each of them, $M-1$ writes pass that leave the corner cell at zero voltage. The rest has the length $Mt_g+(M-1)t_p$, and its decay factor is
\begin{equation}
\gamma_c=\exp\left[-\frac{M t_g+(M-1)t_p}{\tau_r}\right],
\end{equation}
or 2.33 × 10⁻¹⁷. A pulse that starts from a remaining history $u$ spends the hazard
\begin{equation}
(u+a_2)^2-u^2=a_2^2+2a_2u .
\end{equation}
Since $h$ never exceeds $h_\infty$, here $u\le\gamma_c h_\infty$. The second term is at most $2\gamma_c/(1-\gamma)$ times the first, a fraction of 1.18 × 10⁻¹⁶, and is dropped. The isolated pulses thus act as first pulses, and the pass spends
\begin{equation}
H_{\mathrm{pass}}=H_M+(M-2)\,a_2^2 .
\end{equation}

The result is $H_{\mathrm{pass}}=$ 0.00722, a disturb probability of 0.00720. With perfect memory the same $2(M-1)$ pulses would spend $[2(M-1)a_2]^2$, and the probability would be 0.305.

The write order also matters. Each pulse spends at least $a_2^2$, whatever came before it. No order can therefore bring the hazard of the pass below $2(M-1)a_2^2$, which is 0.00289. An order approaches this floor if it spreads the writes of both row 1 and column 1 over the pass, so that every rest between pulses on the corner cell is long compared with $\tau_r$.

\textbf{Solution for $V/3$.} Two kinds of victim must be checked, because the pulses come in both polarities. Assume that a pulse favoring the stored state adds neither hazard nor history, and that programming a cell resets its $h$ to zero.
\begin{itemize}
\item The erased corner cell is disturbed by the $2(M-1)$ pulses at $+V/3$.
\item A programmed cell is disturbed by pulses at $-V/3$. They come from later writes that share neither of its lines, at most $(M-1)^2$ in number.
\end{itemize}
For $n=2$ the hazard rate rises with $h$, so perfect memory gives an upper bound in both cases:
\begin{equation}
H_{\mathrm{erased}}\le\left[2(M-1)\,a_3\right]^2,\qquad
H_{\mathrm{programmed}}\le\left[(M-1)^2a_3\right]^2 .
\end{equation}
Because $1-e^{-H}\le H$, the same expressions bound the disturb probabilities. They are 1.82 × 10⁻¹⁴ for the erased cell and 1.81 × 10⁻¹¹ for a programmed cell.

In this model the larger of the two bounds still lies below the $V/2$ result, although a programmed cell may take $(M-1)^2$ pulses instead of $2(M-1)$. The reason is the ratio $a_2/a_3$. With perfect memory in both schemes, the programmed cell at $V/3$ accumulates less history than the corner cell at $V/2$ as long as
\begin{equation}
\frac{M-1}{2}<\frac{a_2}{a_3}.
\end{equation}
The left side is 31.5 and the right side is 4.47 × 10⁶. The extra pulses of the $V/3$ scheme enter through their number, while the lower voltage enters through the exponent of the switching time.